# Bias-driven charge transfer in the half-filled Hubbard dimer

## Problem

Two electrons share two sites, each with one orbital. The Hamiltonian is

\[
H=-t\sum_{\sigma}\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i}n_{i\uparrow}n_{i\downarrow}+\frac{\Delta}{2}(n_1-n_2),
\]

with hopping \(t>0\), on-site repulsion \(U>0\) and bias \(\Delta\ge 0\). All three are energies, and \(e=\hbar=1\) in the algebra. A positive bias favours site 2. The transferred charge is

\[
q=\tfrac12\langle n_2-n_1\rangle ,
\]

which is 0 for one electron on each site and 1 for both on site 2.

Find \(q(\Delta)\) in the ground state. For \(t\ll U\), find where the transfer occurs, its steepest slope and the bias interval over which \(q\) rises from 0.1 to 0.9. Evaluate these for \(U=4\) meV and \(t=0.02\) meV.

## A tempting solution

Start with an up electron on site 1 and a down electron on site 2. This state, \(|{\uparrow},{\downarrow}\rangle=c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle\), has energy 0. Moving the up electron to site 2 gives \(|02\rangle=c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle\), with energy \(U-\Delta\). The two energies cross at \(\Delta=U\), and one hop of amplitude \(-t\) connects the states. The other doubly occupied state lies near \(2U\) and is dropped.

With \(\delta=\Delta-U\) and a coupling of magnitude \(g\), the two-level matrix and its lower eigenvalue are

\[
\begin{pmatrix}0&-g\\-g&-\delta\end{pmatrix},\qquad
E=\tfrac12\left(-\delta-\sqrt{\delta^2+4g^2}\right).
\]

The weight of the second state is the derivative of \(E\) with respect to its own energy \(-\delta\):

\[
q=-\frac{dE}{d\delta}=\frac12\left(1+\frac{\delta}{\sqrt{\delta^2+4g^2}}\right),\qquad
\frac{dq}{d\delta}=\frac{2g^2}{(\delta^2+4g^2)^{3/2}} .
\]

The slope is largest at \(\delta=0\), where it equals \(1/(4g)\). The values \(q=0.1\) and \(0.9\) require \(\delta/\sqrt{\delta^2+4g^2}=\mp0.8\). Squaring gives \(0.36\,\delta^2=0.64\cdot4g^2\), so \(\delta=\mp 8g/3\) and the full width is \(16g/3\).

Setting \(g=t\) gives a slope of \(1/(4\times0.02)=12.5\) per meV and a width of \(16\times0.02/3=0.107\) meV.

## Where it fails

The two-level algebra is correct, but the two chosen states are not closed under hopping near the crossing. Apply the hopping term to \(|02\rangle\). Moving the up electron back gives

\[
-t\,c^\dagger_{1\uparrow}c_{2\uparrow}c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle=-t\,|{\uparrow},{\downarrow}\rangle .
\]

Moving the down electron back requires \(c_{2\downarrow}\) to pass \(c^\dagger_{2\uparrow}\), which costs a sign:

\[
-t\,c^\dagger_{1\downarrow}c_{2\downarrow}c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle=+t\,c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle=+t\,|{\downarrow},{\uparrow}\rangle .
\]

The omitted state \(|{\downarrow},{\uparrow}\rangle\) has the same energy as the retained one and couples with the same strength, so no small parameter permits its removal. Together,

\[
H_t|02\rangle=-\sqrt2\,t\,|S\rangle,\qquad |S\rangle=\frac{|{\uparrow},{\downarrow}\rangle-|{\downarrow},{\uparrow}\rangle}{\sqrt2}.
\]

The coupling is therefore \(\sqrt2\,t\), and the tempting answer makes the transfer too sharp by a factor \(\sqrt2\). Dropping the distant state is a much smaller error, whose size is found below.

## Correct solution

### Energy

For \(|20\rangle=c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}|0\rangle\), moving the up electron gives \(-t\,c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}|0\rangle=+t|{\downarrow},{\uparrow}\rangle\), and moving the down electron gives \(-t|{\uparrow},{\downarrow}\rangle\). Hence \(H_t|20\rangle=-\sqrt2\,t|S\rangle\) as well.

The remaining three states form a triplet with one electron on each site. Two parallel spins cannot hop, because the target orbital is already filled for that spin. Spin symmetry gives the third triplet state the same energy, 0.

In the basis \(|S\rangle,|20\rangle,|02\rangle\), with \(w=\sqrt2\,t\), the singlet block is

\[
H_S=\begin{pmatrix}0&-w&-w\\-w&U+\Delta&0\\-w&0&U-\Delta\end{pmatrix}.
\]

Setting \(\det(H_S-E)=0\) gives

\[
-E\left[(U-E)^2-\Delta^2\right]-w^2(U-\Delta-E)-w^2(U+\Delta-E)=0 .
\]

The last two terms add to \(-4t^2(U-E)\), so

\[
E^3-2UE^2+(U^2-\Delta^2-4t^2)E+4t^2U=0 .
\]

The roots are real, their product is \(-4t^2U<0\) and their sum is \(2U>0\). A negative product allows one or three negative roots, and the positive sum excludes three. There is one negative root, and it lies below the triplets. The ground state is thus a nondegenerate singlet at every bias.

To solve the cubic, put \(E=2U/3+y\), which removes the square term:

\[
y^3-\frac{R^2}{3}y+\frac{2U}{27}\left(U^2-9\Delta^2+18t^2\right)=0,\qquad R^2=U^2+3\Delta^2+12t^2 .
\]

Now put \(y=-(2R/3)\cos\varphi\). The first two terms become \(-(2R^3/27)(4\cos^3\varphi-3\cos\varphi)=-(2R^3/27)\cos3\varphi\). The lowest root has the largest \(\cos\varphi\), so

\[
E=\frac{2U}{3}-\frac{2R}{3}\cos\varphi,\qquad
\varphi=\frac13\arccos\frac{U(U^2-9\Delta^2+18t^2)}{R^3}.
\]

### Charge

The Hellmann–Feynman theorem gives \(dE/d\Delta=\tfrac12\langle n_1-n_2\rangle=-q\). Differentiating the cubic at fixed \(U\) and \(t\),

\[
\left(3E^2-4UE+U^2-\Delta^2-4t^2\right)\frac{dE}{d\Delta}-2\Delta E=0,
\]

and therefore

\[
q=\frac{-2\Delta E}{3E^2-4UE+U^2-\Delta^2-4t^2}.
\]

The bracket is the derivative of the cubic at a simple root, so it does not vanish. For every \(t>0\) the charge is then a smooth function of bias.

It also never decreases. The bias enters as \(-\Delta Q\), with \(Q=(n_2-n_1)/2\), and second-order perturbation theory for a small change of \(\Delta\) gives

\[
\frac{dq}{d\Delta}=-\frac{d^2E}{d\Delta^2}=2\sum_{n\neq0}\frac{|\langle n|Q|0\rangle|^2}{E_n-E_0}\ge0 .
\]

A small gap to a state connected by \(Q\) makes the response large. Near \(\Delta=U\) that gap is set by \(t\).

### The region near \(\Delta=U\)

Let \(t\ll U\) and let \(\delta=\Delta-U\) be of order \(t\). The \(|20\rangle\) row of the eigenvalue equation gives \(c_{20}=w\,c_S/(U+\Delta-E)\). Inserting this in the \(|S\rangle\) row,

\[
E\,c_S=-w\,c_{02}-\frac{2t^2}{2U+\delta-E}\,c_S .
\]

Since \(\delta\) and \(E\) are of order \(t\), the last coefficient is \(-t^2/U+O(t^3/U^2)\). The distant state therefore lowers \(|S\rangle\) by \(t^2/U\). The energy of \(|02\rangle\) measured from the lowered \(|S\rangle\) is \(-x\), where

\[
x=\Delta-U-\frac{t^2}{U}.
\]

The two-level result now applies with \(\delta\to x\) and \(g=\sqrt2\,t\):

\[
q=\frac12\left(1+\frac{x}{\sqrt{x^2+8t^2}}\right)+O\!\left(\frac{t^2}{U^2}\right).
\]

The error has two sources: the weight of \(|20\rangle\), which is of order \(t^2/U^2\), and the neglected energy \(t^3/U^2\), compared with the crossover scale \(t\). To leading order,

\[
\left(\frac{dq}{d\Delta}\right)_{\max}=\frac{1}{4\sqrt2\,t},\qquad
\Delta_{0.9}-\Delta_{0.1}=\frac{16\sqrt2}{3}\,t .
\]

The width shrinks in proportion to \(t\) and the slope grows as \(1/t\). A jump appears only in the limit \(t\to0\).

### The half-transfer bias

Define \(a=c_{02}/c_S\) and \(b=c_{20}/c_S\). With normalized amplitudes, \(q=c_{02}^2-c_{20}^2=\tfrac12\) means \(2(a^2-b^2)=1+a^2+b^2\), or \(a^2=1+3b^2\). The \(|S\rangle\) row gives \(E=-w(a+b)\), and the \(|02\rangle\) row gives \(-\delta-E=w/a\). Eliminating \(E\),

\[
\delta=wb+w\left(a-\frac1a\right)=wb+\frac{3wb^2}{a}.
\]

At this point \(E=-w+O(t^2/U)\) and \(\delta=O(t^2/U)\), so \(b=w/(2U+\delta-E)=w/(2U)-w^2/(4U^2)+O(t^3/U^3)\). Also \(a=1+O(b^2)\). Then

\[
\delta=\frac{w^2}{2U}-\frac{w^3}{4U^2}+\frac{3w^3}{4U^2}+O\!\left(\frac{t^4}{U^3}\right),
\]

and with \(w^2=2t^2\) and \(w^3=2\sqrt2\,t^3\),

\[
\Delta_{1/2}=U+\frac{t^2}{U}+\frac{\sqrt2\,t^3}{U^2}+O\!\left(\frac{t^4}{U^3}\right).
\]

## Numbers for the stated case

For \(U=4\) meV and \(t=0.02\) meV, \(t/U=0.005\). The shift \(t^2/U=0.0004/4=0.0001\) meV puts half transfer at 4.0001 meV. The slope is \(1/(4\sqrt2\times0.02)=8.84\) per meV and the width is \(16\sqrt2\times0.02/3=0.151\) meV. Diagonalization of the full two-electron Hamiltonian gives the same values to these digits.

At \(\Delta=4.05\) meV, \(x=0.0499\) meV and \(\sqrt{x^2+8t^2}=0.0754\) meV, so \(q=0.831\), again in agreement with diagonalization. The tempting solution gives \(\tfrac12(1+0.05/0.0640)=0.890\).

With \(U\) held at 4 meV, diagonalization shows the sharpening:

| \(t\) (meV) | width (meV) | peak slope (1/meV) |
|---|---|---|
| 0.40 | 2.94 | 0.448 |
| 0.10 | 0.753 | 1.77 |
| 0.02 | 0.151 | 8.84 |
| 0.01 | 0.0754 | 17.7 |

At \(t=0.40\) meV the linear law predicts a width of 3.02 meV, about 3% above the computed value. The computed width is then nearly three quarters of the half-transfer bias, so the transfer is gradual rather than a sharp threshold.

## Response away from the threshold

At \(\Delta=0\) the cubic factors as \((E-U)(E^2-UE-4t^2)=0\), and the ground energy is \(E_0=\tfrac12(U-\sqrt{U^2+16t^2})\). Using \(E_0^2=UE_0+4t^2\) in the formula for \(q\),

\[
\left.\frac{dq}{d\Delta}\right|_{0}=\frac{-2E_0}{U^2-UE_0+8t^2}\approx\frac{8t^2}{U^3}\qquad(t\ll U).
\]

The example gives \(8\times0.0004/64=5.0\times10^{-5}\) per meV. For \(t\ll U\), reducing \(t\) thus weakens the response at zero bias while it strengthens the peak near \(U\).

For \(t\ll U\), the repulsion places the step at finite bias. For \(U=0\) the lowest root is \(E=-\sqrt{\Delta^2+4t^2}\), and \(q=\Delta/\sqrt{\Delta^2+4t^2}\). This curve also steepens as \(t\) falls, but its steepest point is at \(\Delta=0\).

## Temperature

Let \(T\) be the temperature and \(k\) the Boltzmann constant. For \(t\ll kT\ll U\), four states with one electron per site lie near energy 0 and compete with the single state \(|02\rangle\) at \(-\delta\). Their Boltzmann weights give

\[
q=\frac{1}{1+4e^{-(\Delta-U)/kT}} .
\]

Half transfer moves to \(U+kT\ln4\), and the 10–90% width becomes \(2\ln9\,kT\). Lowering \(t\) further then leaves the width almost unchanged.

At 0.1 K, \(kT=0.00862\) meV and this limiting width is 0.038 meV. The example has \(t>kT\), so it is outside that limit. Its computed width falls from 0.151 to 0.126 meV on warming from zero to 0.1 K.

The triplets explain this narrowing. At \(\Delta=3.95\) meV the ground singlet lies only 0.01283 meV below them. Its weight relative to one triplet state is \(e^{0.01283/0.00862}=4.43\), so the three triplets, which carry \(q=0\), reduce the charge from 0.168 to about \(0.168\times4.43/(4.43+3)=0.100\). The 10% point therefore moves up to about 3.95 meV, from \(4.000-0.151/2=3.925\) meV. At 4.05 meV the singlet is already 0.06277 meV below the triplets, whose total relative weight is about 0.2%, so the 90% point hardly moves. The lower end of the interval shifts by 0.025 meV, which accounts for the loss of width. This assumes zero magnetic field and thermal equilibrium between singlet and triplets. In a real double dot the triplets can relax slowly (spin blockade), so a fast bias sweep need not reach these weights.

## Real systems

The example has rough values in the regime of a gate-defined silicon double quantum dot, where gate voltages set the bias between the dots. For a spacing of 100 nm, half transfer corresponds to a mean field of \(4\times10^{-4}\) MV/cm. Of the three neglected effects computed here (repulsion between the dots, an excited valley and temperature), the repulsion moves this point most. A term \(Vn_1n_2\) adds \(V\) to every state with one electron per site and nothing to the doubly occupied ones, so apart from a constant it replaces \(U\) by \(U-V\). The unscreened Coulomb estimate, with relative permittivity 11.7, is \(V=1.23\) meV, and half transfer moves to 2.77 meV. Metal gates much closer to the dots than the dot spacing screen this repulsion and make the shift smaller. An excited valley orbital 0.1 meV above the ground orbital of the dot at site 2, given the same \(t\) and \(U\), raises the midpoint by 0.0025 meV and the width by about 4%. With repulsion, valley and a temperature of 0.1 K together, the midpoint is 2.78 meV and the width 0.132 meV. These valley figures take the hop into the excited valley equal to \(t\). In a real dot the valley phases set this hop. Without it the valley corrections vanish, and at \(0.5t\) and \(2t\) the width grows by about 1% and 19%. The excited valley of the dot at site 1 is also left out. Including it, with all hops of size \(t\), turns the valley shift of the midpoint to about \(-0.002\) meV, widens the transfer by 10–16% depending on the signs of the hops, and raises the combined width to 0.14–0.15 meV.

A vanadium pair in VO2, a threshold-switching oxide, is a different case. Take the rough values \(U=4\) eV, \(t=0.7\) eV and a spacing of 0.26 nm. Half transfer then needs about 4.1 eV across the pair, or roughly 160 MV/cm, and the width of about 4.8 eV exceeds the midpoint itself. At 0.1 MV/cm, taken here as a rough scale for device switching fields, the bias on the pair is 0.0026 eV and \(q\approx1.1\times10^{-4}\). Even an intersite repulsion that cancelled \(U\) completely would give only \(q\approx\Delta/(2t)=0.0026/1.4\approx0.002\). Within this model, direct transfer inside one pair cannot account for switching at such fields. The dimer leaves out the collective lattice and electronic transition of the solid, and also heating.

The isolated dimer has a single ground state at each bias and no leads, so it shows neither equilibrium hysteresis nor a steady current. It describes a threshold in charge transfer; a threshold switch needs further physics. The numerical output below includes the diagonalization results quoted here, except the valley results for a hop into the excited valley other than \(t\) and those with an excited valley at site 1.

## Computed results

```
Silicon double dot, energies in meV
U = 4.00 meV, t = 0.020 meV, t/U = 0.0050
spacing = 100 nm, T = 0.10 K, kT = 0.00862 meV
bias (meV) | E (meV) | q exact | q two-level
3.80 | -0.00402 | 0.01884 | 0.01886
3.90 | -0.00754 | 0.06469 | 0.06470
3.95 | -0.01283 | 0.16848 | 0.16850
4.00 | -0.02833 | 0.49911 | 0.49912
4.05 | -0.06277 | 0.83076 | 0.83076
4.10 | -0.10745 | 0.93509 | 0.93509
4.20 | -0.20392 | 0.98111 | 0.98111
half-transfer bias, exact = 4.0001007 meV
half-transfer bias, series = 4.0001007 meV
10-90% width, exact = 0.15084 meV
10-90% width, law = 0.15085 meV
steepest bias = 4.00010 meV
peak slope, exact = 8.8391 per meV
peak slope, law = 8.8388 per meV
slope at zero bias = 4.998e-05 per meV
field at half transfer = 4.00e-04 MV/cm
t (meV) | midpoint (meV) | width (meV) | peak slope (1/meV)
0.40 | 4.04420 | 2.93638 | 0.4478
0.20 | 4.01062 | 1.49926 | 0.8868
0.10 | 4.00258 | 0.75316 | 1.7692
0.05 | 4.00064 | 0.37699 | 3.5362
0.02 | 4.00010 | 0.15084 | 8.8391
0.01 | 4.00003 | 0.07542 | 17.6778
Neglected effects: midpoint (meV), width (meV)
temperature: 4.00485, 0.12579
intersite repulsion: 2.76941, 0.15083
excited valley: 4.00258, 0.15754
all three: 2.77703, 0.13164
valley splitting = 0.10 meV, permittivity ratio = 11.7
unscreened intersite repulsion V = 1.2307 meV
kT ln4 = 0.01195 meV
thermal width 2 ln9 kT = 0.03787 meV
t where both widths are equal = 0.00502 meV
Vanadium pair in VO2, energies in eV
U = 4.0 eV, t = 0.7 eV, spacing = 0.26 nm
half-transfer bias = 4.1394 eV, width = 4.8479 eV
field at half transfer = 159.2 MV/cm
bias on the pair at 0.1 MV/cm = 0.00260 eV
q at 0.1 MV/cm = 1.058e-04
ratio of the two fields = 1592
```
